\section*{How do $B_T$ and $B_S$ soften with temperature in a single-$\gamma$ quasi-harmonic crystal?}

\subsection*{Question}

I describe a cubic crystal by a static energy plus phonons whose frequencies all share one Grüneisen parameter $\gamma(V)$, and I want its bulk modulus at constant pressure. How does the modulus fall at low and at high temperature, which combinations of parameters set the scale, and where are the crossovers? I would also like numbers for copper, with the isothermal modulus $B_T$ compared with the adiabatic modulus $B_S$.

\subsection*{Answer}

To first order in the thermal strain, $B_S$ follows the thermal phonon energy alone, while $B_T$ has an extra term. With a Debye spectrum both changes go as $T^4$ at low $T$ and become linear at high $T$, but with different coefficients and crossovers.

\textbf{Premises and conventions.} The free energy is $F=\Phi(V)+F_{\rm vib}(V,T)$, with harmonic phonons at each volume and no electronic thermal part. There are $N$ atoms in volume $V$, and the pressure is zero along the isobar. I define
\begin{equation}
\gamma=-\frac{d\ln\omega_i}{d\ln V},\qquad q=\frac{d\ln\gamma}{d\ln V},\qquad B'=\left(\frac{\partial B_T}{\partial P}\right)_T .
\end{equation}
$E$ is the vibrational energy including its zero-point part $E_0$, and $E_{\rm th}=E-E_0$.

\textbf{The modulus at fixed volume.} The pressure is $P=-\Phi'(V)+\gamma E/V$. Since all frequencies scale together, $E=T\,g(\Theta/T)$ with $\Theta$ proportional to the frequencies, so $V(\partial E/\partial V)_T=-\gamma(E-TC_V)$. Then $B_T=-V(\partial P/\partial V)_T$ gives
\begin{equation}
B_T=V\Phi''+\frac{\gamma E}{V}(1-q)+\frac{\gamma^2}{V}(E-TC_V). \label{BT}
\end{equation}

\textbf{The slope at fixed pressure.} The volume changes at the rate $\alpha V$, where $\alpha$ is the volume expansion coefficient, so
\begin{equation}
\left(\frac{\partial B_T}{\partial T}\right)_P=\left(\frac{\partial B_T}{\partial T}\right)_V-\alpha B_TB'.
\end{equation}
With $\alpha B_T=(\partial P/\partial T)_V=\gamma C_V/V$ and the temperature derivative of \eqref{BT}, this becomes
\begin{equation}
\left(\frac{\partial B_T}{\partial T}\right)_P=-\alpha B_T\,(\delta+\gamma n),\quad \delta=B'+q-1,\quad n=\left(\frac{\partial\ln C_V}{\partial\ln T}\right)_V. \label{slope}
\end{equation}
Thus $q$ and $B'$ enter the slope through the single number $\delta$.

\subsubsection*{Dimensional analysis}

The dimensional inputs are $k_B\Theta$, $k_BT$, $V/N$ and the zero-temperature modulus $B_0$. They carry two independent dimensions, energy and volume, so they form two groups:
\begin{equation}
t=\frac{T}{\Theta},\qquad \varepsilon=\frac{P_*}{B_0},\qquad P_*=\frac{3Nk_B\Theta\gamma}{V},
\end{equation}
where the pure number $\gamma$ has been absorbed into $\varepsilon$. From here on $\Theta$ is the Debye temperature. Let $u=E_{\rm th}/(3Nk_B\Theta)$ and $c=C_V/(3Nk_B)=du/dt$:
\begin{equation}
u=3t^4\!\int_0^{1/t}\!\frac{x^3\,dx}{e^x-1},\qquad c=3t^3\!\int_0^{1/t}\!\frac{x^4e^x\,dx}{(e^x-1)^2}.
\end{equation}

Integrating $\alpha=\gamma C_V/(VB_T)$ gives a thermal volume strain $\varepsilon u$ to first order. To that order the coefficients in \eqref{slope} can be held fixed. Using $\int_0^T T'\,(dC_V/dT')\,dT'=TC_V-E_{\rm th}$,
\begin{equation}
B_0-B_T=P_*\left[\delta u+\gamma(tc-u)\right]. \label{isoT}
\end{equation}
The thermodynamic identity $B_S=B_T(1+\alpha\gamma T)$ adds $\gamma^2TC_V/V=P_*\gamma tc$, which cancels the heat-capacity term:
\begin{equation}
B_0-B_S=P_*(\delta-\gamma)\,u. \label{isoS}
\end{equation}

\subsubsection*{Small and large $T/\Theta$}

\textbf{Low temperature.} Extending the integrals to infinity gives $u\to\pi^4t^4/5$ and $tc\to4u$. The leading correction comes from the removed tail of each integral:
\begin{align}
B_0-B_T&\simeq P_*\left[\frac{\pi^4}{5}(\delta+3\gamma)t^4-3\gamma e^{-1/t}\right],\\
B_0-B_S&\simeq P_*(\delta-\gamma)\left[\frac{\pi^4}{5}t^4-3te^{-1/t}\right].
\end{align}

\textbf{High temperature.} Expanding the integrands in powers of $x$ gives $u=t-3/8+1/(20t)+\dots$ and $tc=t-1/(20t)+\dots$, hence
\begin{align}
B_0-B_T&\simeq P_*\left[\delta t-\frac38(\delta-\gamma)+\frac{\delta-2\gamma}{20t}\right],\label{hiT}\\
B_0-B_S&\simeq P_*(\delta-\gamma)\left[t-\frac38+\frac1{20t}\right].
\end{align}

The two high-temperature lines have different slopes but the same intercept at $T=0$, displaced from $B_0$ by $\frac38P_*(\delta-\gamma)$. That intercept is the modulus of the static lattice at its own equilibrium volume. To see this, switch on the zero-point energy. At fixed volume \eqref{BT} adds $(\gamma E_0/V)(1-q+\gamma)$, and the accompanying expansion subtracts $B'\gamma E_0/V$. The sum is $-(\gamma E_0/V)(\delta-\gamma)$, and $E_0=\frac98Nk_B\Theta$ turns it into $-\frac38P_*(\delta-\gamma)$.

\textbf{Relation to the Varshni and Wachtman forms.} If the Debye spectrum is replaced by a single frequency with temperature $\Theta_E$, \eqref{isoS} becomes the Varshni form
\begin{equation}
B_S=B_0-\frac{s}{e^{\Theta_E/T}-1},\qquad s=\frac{3Nk_B\Theta_E\gamma}{V}(\delta-\gamma).
\end{equation}
The Wachtman form $B_0-aTe^{-T_0/T}$ tends to $B_0-a(T-T_0)$ at high $T$. It matches the Debye line for $B_S$ if $T_0=\frac38\Theta$, and the line for $B_T$ if $T_0=\frac38(1-\gamma/\delta)\Theta$. Both forms are exponentially flat at low $T$, so neither contains the $T^4$ law.

\subsubsection*{Small and large $\gamma$, $\delta$ and $\varepsilon$}

\textbf{$\gamma$ at fixed $\delta>0$.} For $\gamma\ll\delta$ both moduli lose $(3Nk_B\Theta/V)\gamma\delta u$, and their difference is of order $\gamma^2$. The loss of $B_S$ is proportional to $\gamma(\delta-\gamma)$: it is largest at $\gamma=\delta/2$ and vanishes at $\gamma=\delta$. For $\gamma>\delta$, $B_S$ rises on heating while $B_T$ still falls.

\textbf{$\delta$ at fixed $\gamma>0$.} For $\delta\gg\gamma$ the ratio of the losses is
\begin{equation}
\frac{B_0-B_S}{B_0-B_T}\simeq1-\frac{\gamma}{\delta}\,\frac{tc}{u},
\end{equation}
where $tc/u$ tends to 4 at low $t$ and to 1 at high $t$. At $\delta=0$ the loss of $B_T$ saturates at $\frac38\gamma P_*$. For $-3\gamma<\delta<0$, $B_T$ falls at low $T$ and rises at high $T$, and its slope changes sign where $n=-\delta/\gamma$.

\textbf{$\varepsilon$.} The first-order results require $\varepsilon u\ll1$. One case can be followed further. If $q=1$ and the phonons are classical, $E=TC_V=3Nk_BT$, and both thermal terms in \eqref{BT} vanish. Then $\gamma/V$ is constant, and if $B'$ is constant too, \eqref{slope} gives a straight line to all orders in $\varepsilon$. With $B_{\rm st}$ the static modulus at its equilibrium volume, the line reaches zero at
\begin{equation}
T_z=\frac{B_{\rm st}\Theta}{B'P_*}. \label{Tz}
\end{equation}

\subsubsection*{Crossovers in temperature}

I define a crossover as the point where the leading low-temperature slope equals the high-temperature slope. For $\delta>0$, and $\delta\ne\gamma$ in the case of $B_S$,
\begin{equation}
t_T=\left[\frac{5}{4\pi^4}\,\frac{\delta}{\delta+3\gamma}\right]^{1/3},\qquad t_S=\left[\frac{5}{4\pi^4}\right]^{1/3}.
\end{equation}
The adiabatic crossover is independent of $\gamma$ and $\delta$. The isothermal one lies lower when $\gamma>0$.

\subsubsection*{Numbers for copper}

The compiled values are $C_{11}=$ 168.3 GPa and $C_{12}=$ 121.2 GPa at room temperature (Blaschke), a Debye temperature of 343 K (Wikipedia), and a linear expansion coefficient of 16.5 ppm/K at 293 K (Kaye and Laby Online). I take the elastic constants as adiabatic and as belonging to 293 K, and ambient pressure as zero. The assumed model parameters are $\gamma=$ 2, $q=$ 1 and $B'=$ 5, so $\delta=$ 5.0. The results below that use them are the model's.

For a cubic crystal,
\begin{equation}
B_S=\frac{C_{11}+2C_{12}}3,\qquad B_T=\frac{B_S}{1+\alpha\gamma T}.
\end{equation}
This gives $B_S=$ 136.9 GPa and, with $\alpha$ three times the linear coefficient, $B_T=$ 133.0 GPa. The adiabatic modulus is larger by 2.90\%.

No atomic volume is needed for the scale, because $\alpha B_T=\gamma C_V/V$ implies $P_*=\alpha B_T\Theta/c$. To first order this may be evaluated at 293 K, which gives $P_*=$ 2.42 GPa. Equation \eqref{isoS} then gives $B_0=$ 140.8 GPa, so $\varepsilon=$ 0.0172, and the thermal strain at 293 K is $\varepsilon u=$ 0.00921.

Equations \eqref{isoT} and \eqref{isoS} give these losses:

\begin{tabular}{rrrr}
$T$ (K) & $B_0-B_T$ (GPa) & $B_0-B_S$ (GPa) & $B_S-B_T$ (GPa)\\
\hline
30 & 0.0301 & 0.00824 & 0.0218\\
100 & 1.33 & 0.495 & 0.834\\
293 & 7.75 & 3.89 & 3.86\\
600 & 18.5 & 10.2 & 8.32
\end{tabular}

At 30 K the $T^4$ term alone gives an isothermal loss of 0.0303 GPa. At 293 K the three terms of \eqref{hiT} give 7.74 GPa.

For the slope at 293 K, differentiating the Debye integral gives
\begin{equation}
n=3\left[1-\frac{y^2e^y}{c\,(e^y-1)^2}\right],\qquad y=\frac{\Theta}{T},
\end{equation}
which is 0.133. Hence $B_T$ falls by 34.7 MPa/K, whereas $B_S$ falls by $\alpha B_T(\delta-\gamma)=$ 19.8 MPa/K.

The crossovers lie at 61.7 K for $B_T$ and 80.3 K for $B_S$. The scale \eqref{Tz}, on which softening is no longer a small correction, is 4070 K in this model.